# Counter-doping a double acceptor: margin comments and an inverse problem

**On the data.** Two silicon crystals contain zinc, treated as a double acceptor, and phosphorus, treated as a fully ionised donor. No other charged defects are present. The readings below were made for this exercise and rounded as data are. They refer to 300 K, and all concentrations are in $\mathrm{cm^{-3}}$.

| Crystal | Zinc $N$ | Phosphorus $N_d$ | Majority carriers |
|---|---|---|---|
| A | 10¹⁶ | 4.0 × 10¹⁵ | holes, $p=$ 1.7 × 10¹⁴ |
| B | 10¹⁶ | 1.4 × 10¹⁶ | electrons, $n=$ 6.8 × 10¹⁰ |

The relative standard errors are 5 % for each carrier reading and 2 % for each zinc or phosphorus reading, all independent. Wanted are the two acceptor levels and the ratio $x=N_d/N$ at which the conductivity type changes.

**On "level".** Let $E_m$ be the energy of a centre that has captured $m$ electrons, so that its charge is $-m$ elementary charges. Its degeneracy is $g_m$, and the level is $E(m,m+1)=E_{m+1}-E_m$, with no degeneracy factor absorbed. In equilibrium the probabilities $P_m$ obey

$$\frac{P_{m+1}}{P_m}=\frac{g_{m+1}}{g_m}\,e^{[E_F-E(m,m+1)]/kT}.$$

For the degeneracies, an assumed model places the bound holes in four degenerate one-hole states. Two holes, one hole and no hole then give $g_0=6$, $g_1=4$ and $g_2=1$.

**On "the donors select the level".** Neutrality reads $aN+n=N_d+p$, where $a$ is the mean number of captured electrons. Hence

$$a=x+\frac{p-n}{N}.$$

Suppose $m<a<m+1$ and that the levels are far enough apart, compared with $kT$, for two charge states to suffice. Then $P_{m+1}=a-m$ and $P_m=m+1-a$, which gives

$$E_F=E(m,m+1)+kT\ln\!\left[\frac{g_m}{g_{m+1}}\,\frac{a-m}{m+1-a}\right].$$

If $|p-n|/N$ is small compared with both $x-m$ and $m+1-x$, $a$ may be replaced by $x$. The measured carriers make this replacement unnecessary here.

**On reading $E_F$ from carriers.** With Boltzmann statistics, $p=N_ve^{-(E_F-E_v)/kT}$ and $n=N_ce^{-(E_c-E_F)/kT}$. The assumed band densities are $N_v=$ 2 × 10¹⁹ $\mathrm{cm^{-3}}$ and $N_c=$ 3 × 10¹⁹ $\mathrm{cm^{-3}}$. The gap is $E_g=$ 1.12 eV (300 K; listed by Wing, 2021). The minority concentration follows from $np=n_i^2=N_cN_ve^{-E_g/kT}$, with $n_i=$ 9.58 × 10⁹ $\mathrm{cm^{-3}}$.

**On crystal A.** Here $a=$ 0.417, so $m=0$. Eliminating $E_F$ gives

$$E(0,1)-E_v=kT\ln\!\left[\frac{N_v}{p}\,\frac{g_1}{g_0}\,\frac{1-a}{a}\right],$$

which is 0.300 eV.

**On crystal B.** Here $a=$ 1.40, so $m=1$. The depth below the conduction band is

$$E_c-E(1,2)=kT\ln\!\left[\frac{N_c}{n}\,\frac{g_1}{g_2}\,\frac{a-1}{2-a}\right],$$

which is 0.540 eV. Subtraction from the gap puts $E(1,2)$ at 0.580 eV above $E_v$.

**On the omitted third state.** Both levels can be returned to the neutrality equation with all three charge states and both carriers. Its solutions are $p=$ 1.70 × 10¹⁴ $\mathrm{cm^{-3}}$ for A and $n=$ 6.80 × 10¹⁰ $\mathrm{cm^{-3}}$ for B, which agree with the readings.

**On how errors carry through.** Write $V=(a-m)(m+1-a)$. Differentiating the logarithm of the occupation ratio gives

$$d\ln\frac{a-m}{m+1-a}=\frac{da}{V}.$$

Since $np$ is fixed, a relative change $dc/c$ of the majority carrier changes $p-n$ by $\pm(p+n)\,dc/c$, with plus for holes and minus for electrons. Therefore

$$da=\pm\frac{p+n}{N}\frac{dc}{c}+x\frac{dN_d}{N_d}-a\frac{dN}{N}.$$

In each level formula the carrier term from $da$ has the same sign as the direct term $-dc/c$. For independent small errors, with relative standard errors $r_c$ for carriers and $r_d$ for each dopant, both crystals obey

$$\left(\frac{\sigma_E}{kT}\right)^2=\left[1+\frac{p+n}{NV}\right]^2r_c^2+\frac{x^2+a^2}{V^2}\,r_d^2.$$

The results are 1.9 meV for $E(0,1)-E_v$ and 4.5 meV for $E_c-E(1,2)$. With the gap held fixed, the second error also applies to $E(1,2)-E_v$.

These errors exclude the assumptions. A factor of 2 in $N_v$ or in $g_1/g_0$ shifts $E(0,1)$ by $kT\ln2=$ 17.9 meV, more than its data error.

**On choosing the composition.** If $(p+n)/N$ is small enough to set $a=x$ and drop the carrier correction, the dopant errors enter through $x/V$. For $m\ge1$, its stationary point satisfies $V=x\,dV/dx$, or

$$x^2=m(m+1).$$

Because $x/V$ diverges at both ends of the interval, this single stationary point is the minimum. For the second level it lies at $x=\sqrt2$, close to the composition of B.

**On integer $x$.** At $x=m$, between two levels, the two-state formula has no finite limit. Three states are needed, and neutrality becomes $P_{m+1}-P_{m-1}=(p-n)/N$. If the right side is small compared with $P_{m+1}$, then $P_{m+1}=P_{m-1}$, and multiplying the two successive probability ratios gives

$$E_F=\frac{E(m-1,m)+E(m,m+1)}2+\frac{kT}{2}\ln\frac{g_{m-1}}{g_{m+1}}.$$

For the inferred levels and the zinc content of A, $x=1$ gives $E_F-E_v=$ 0.463 eV. The ratio of $(p-n)/N$ to $P_2$ is 0.012, so the condition is met.

This composition is a poor place to infer levels. The full neutrality equation moves $E_F$ by 105 meV as $x$ goes from 0.98 to 1.02, more than either level error.

**On "type".** Let the type be set by the larger of $n$ and $p$. It changes at $n=p$, where

$$E_F=E_i=E_v+\frac{E_g}{2}+\frac{kT}{2}\ln\frac{N_v}{N_c}.$$

There $a=x$, whatever the value of $N$. If two states suffice at $E_i$, the change occurs at

$$x_i=m+\left[1+\frac{g_m}{g_{m+1}}e^{[E(m,m+1)-E_i]/kT}\right]^{-1}.$$

Thus the criterion is the passage of $E_F$ through $E_i$, not the passage of the selected level through midgap. Even a level placed at $E_i$ leaves a change of type inside its interval, at $x_i=m+g_{m+1}/(g_m+g_{m+1})$.

**On the inferred change of type.** Comparing the occupation ratio at $E_i$ with that in B cancels both the level and its degeneracies:

$$\frac{x_i-1}{2-x_i}=\frac{a_B-1}{2-a_B}\,\frac{n_i}{n_B}.$$

The relative error of the right side is $\sigma_E/kT$ for crystal B, with $n_i$ held fixed. Hence $\sigma_{x_i}=(x_i-1)(2-x_i)\,\sigma_E/kT$, and

$$x_i=\;$$ 1.086 ± 0.014.

The inferred $E(1,2)$ lies above midgap, yet the model crystal remains p-type for $1<x<x_i$. It becomes n-type beyond $x_i$, because raising $E_F$ increases both $a$ and $n-p$, and therefore $x$.